\paragraph{Comment 1. What the stability question is about.}
An ensemble Monte Carlo step alternates two operations. Poisson's equation is solved for the electron positions at time $t_j=j\,\Delta t$, and then every electron flies and scatters for a time $\Delta t$ in that field, which stays frozen until $t_{j+1}$. The question is whether a small collective displacement of the electrons shrinks or grows from step to step.

The premises are these. A layer of thickness $L$ has a uniform, fixed, positive background and the same number of electrons, of mean density $n$. The electron charge is $-q$ with $q>0$, the band is parabolic with mass $m$, and the permittivity $\varepsilon$ is one constant. All fields point along $x$, and the field outside the layer is zero. Electrons scatter at a constant rate $\Gamma$, and a collision leaves, on average, a fraction $g$ of the velocity, with $0\le g<1$. The displacement is small compared with $L$. The symbols $X$ and $v$ denote the displacement and velocity along $x$, averaged over the electrons and over the random numbers of the scattering.

\paragraph{Comment 2. Where the restoring force comes from.}
Let $\rho$ be the total charge density. Gauss's law is $\varepsilon\,dE/dx=\rho$. Integration by parts over an interval that contains all the charge, with $E=0$ at both ends, gives
\begin{equation}
\int E\,dx=-\int x\,\frac{dE}{dx}\,dx=-\frac{1}{\varepsilon}\int x\rho\,dx .
\end{equation}
Before the displacement the dipole moment vanishes. Per unit area there are $nL$ electrons, so a mean displacement $X$ makes the moment $\int x\rho\,dx=-qnLX$. Division by $L$ gives the mean field
\begin{equation}
E=\frac{qn}{\varepsilon}X .
\label{field}
\end{equation}
For a rigid shift of the electrons by $X>0$, the field has this value everywhere in $X<x<L$. The mode studied here is the one in which every electron feels the field \eqref{field}. Its acceleration is
\begin{equation}
-\frac{qE}{m}=-\omega_p^2X,\qquad \omega_p^2=\frac{nq^2}{\varepsilon m}.
\end{equation}
The minus sign makes the force restoring, and $\omega_p$ is the angular plasma frequency.

\paragraph{Comment 3. Which scattering rate enters.}
Follow a piece of velocity that an electron has at some instant. After $k$ collisions its mean value has been multiplied by $g^k$. The number of collisions in a time $t$ has a Poisson distribution with mean $\Gamma t$, so the average surviving fraction is
\begin{equation}
\sum_{k=0}^{\infty}e^{-\Gamma t}\frac{(\Gamma t)^k}{k!}\,g^k=e^{-\nu t},\qquad \nu=\Gamma(1-g).
\label{nu}
\end{equation}
The rate that damps the collective motion is therefore the momentum relaxation rate $\nu$, and it is smaller than the collision rate $\Gamma$ whenever $g>0$.

In a constant field $E$ the velocity gained at each earlier instant decays by \eqref{nu}. The steady mean velocity is $-qE/(m\nu)$, and the current density is $J=-qnv=\sigma E$ with $\sigma=nq^2/(m\nu)$. The dielectric relaxation time is then
\begin{equation}
\tau_d=\frac{\varepsilon}{\sigma}=\frac{\nu}{\omega_p^2}.
\end{equation}

\paragraph{Comment 4. The collisionless step, written as a matrix.}
First set $\nu=0$. During step $j$ the acceleration is frozen at $-\omega_p^2X_j$. Uniformly accelerated flight gives
\begin{align}
X_{j+1}&=X_j+v_j\Delta t-\tfrac12\omega_p^2\Delta t^2X_j,\\
v_{j+1}&=v_j-\omega_p^2\Delta t\,X_j .
\end{align}
With $u=v\,\Delta t$ and $w=\omega_p\Delta t$ this becomes
\begin{equation}
\begin{pmatrix}X_{j+1}\\u_{j+1}\end{pmatrix}
=M_0\begin{pmatrix}X_j\\u_j\end{pmatrix},\qquad
M_0=\begin{pmatrix}1-w^2/2&1\\-w^2&1\end{pmatrix}.
\end{equation}
Its determinant is
\begin{equation}
\det M_0=1-\frac{w^2}{2}+w^2=1+\frac{w^2}{2}.
\label{det0}
\end{equation}
The determinant is the product of the two eigenvalues. It exceeds 1, so at least one eigenvalue lies outside the unit circle, and the collisionless scheme is unstable for every $\Delta t>0$.

The discriminant of the characteristic polynomial is
\begin{equation}
(\operatorname{tr}M_0)^2-4\det M_0=\frac{w^2(w^2-16)}{4}.
\end{equation}
For $w<4$ the eigenvalues form a complex conjugate pair, each of modulus $\sqrt{\det M_0}$. The amplitude then grows at the rate
\begin{equation}
\gamma_0=\frac{\ln(1+w^2/2)}{2\,\Delta t}=\frac{\omega_p^2\Delta t}{4}+O(\Delta t^3).
\label{growth}
\end{equation}
The factor 4 has two sources. One factor of 2 stands in the determinant, and the other comes from the square root that turns a product of two eigenvalues into the modulus of one.

\paragraph{Comment 5. Why exact flights still give growth.}
At a prescribed field, the flight of one electron maps its $(x,\,v\Delta t)$ with the matrix $\begin{pmatrix}1&1\\0&1\end{pmatrix}$ plus a constant shift, and this map has determinant 1. The collective map differs because the field itself depends on $X_j$. That dependence adds $-w^2/2$ and $-w^2$ to the first column, and these two entries produce the excess in \eqref{det0}.

The same growth can be read as a delay. Averaged over a step, the age of the frozen field is $\Delta t/2$. To first order in this age, the force contains $X(t-\Delta t/2)\approx X-v\,\Delta t/2$, and with scattering included
\begin{equation}
\frac{dv}{dt}\approx-\omega_p^2X-\left(\nu-\frac{\omega_p^2\Delta t}{2}\right)v .
\label{delay}
\end{equation}
The delay acts as negative friction. An underdamped oscillator with friction coefficient $\nu$ has an amplitude that decays at the rate $\nu/2$, so the negative term in \eqref{delay} gives growth at the rate $\omega_p^2\Delta t/4$, in agreement with \eqref{growth}. The two terms cancel at $\Delta t=2\nu/\omega_p^2$. The next comments establish this limit without the first-order replacement.

\paragraph{Comment 6. The step with scattering.}
Write $a=-\omega_p^2X_j$ for the frozen acceleration. By \eqref{nu}, the velocity at a time $t$ after the start of the step is
\begin{equation}
v(t)=v_je^{-\nu t}+a\int_0^te^{-\nu(t-t')}dt'=v_je^{-\nu t}+a\,\frac{1-e^{-\nu t}}{\nu}.
\end{equation}
Integration over the step gives the displacement:
\begin{equation}
X_{j+1}=X_j+v_j\frac{1-e^{-\nu\Delta t}}{\nu}+a\,\frac{\nu\Delta t-1+e^{-\nu\Delta t}}{\nu^2}.
\end{equation}
With $s=\nu\Delta t$ the step matrix for $(X,u)$ is
\begin{equation}
M=\begin{pmatrix}1-w^2\beta&\alpha\\-w^2\alpha&e^{-s}\end{pmatrix},\qquad
\alpha=\frac{1-e^{-s}}{s},\qquad \beta=\frac{s-1+e^{-s}}{s^2}.
\end{equation}
As $s\to0$, $\alpha\to1$ and $\beta\to1/2$, so $M\to M_0$. The determinant $D$ follows from
\begin{equation}
D=e^{-s}+w^2(\alpha^2-\beta e^{-s}),\qquad
\alpha^2-\beta e^{-s}=\frac{1-(1+s)e^{-s}}{s^2}.
\end{equation}
Taking out the factor $e^{-s}$ gives
\begin{equation}
D=e^{-s}\left[1+\frac{w^2}{s^2}\left(e^s-1-s\right)\right].
\label{D}
\end{equation}
The first factor is the damping by collisions and the bracket is the growth from the frozen field. When the eigenvalues are a complex pair, the net growth rate of the amplitude is
\begin{equation}
\gamma=\frac{\ln D}{2\Delta t}=-\frac{\nu}{2}+\frac{\omega_p^2\Delta t}{4}+O(\Delta t^2).
\label{net}
\end{equation}

\paragraph{Comment 7. The determinant alone does not settle stability.}
If the eigenvalues are real, their product can be below 1 while one of them lies outside the unit circle. Let $T$ be the trace and $p(\lambda)=\lambda^2-T\lambda+D$ the characteristic polynomial. Both eigenvalues lie inside the unit circle if and only if
\begin{equation}
D<1,\qquad p(1)>0,\qquad p(-1)>0 .
\label{jury}
\end{equation}
For a complex pair, $D=|\lambda|^2$, and $p$ is positive on the whole real axis, so the first condition decides. For real eigenvalues, $p(1)=(1-\lambda_1)(1-\lambda_2)>0$ means that both are below 1 or both above 1, and the second case would give $D>1$. In the same way $p(-1)=(1+\lambda_1)(1+\lambda_2)>0$ with $D<1$ puts both above $-1$. Conversely, two real eigenvalues between $-1$ and 1 satisfy all three conditions.

For the matrix $M$,
\begin{align}
p(1)&=1-T+D=w^2\alpha,\\
p(-1)&=1+T+D=(1+e^{-s})\left[2-\frac{w^2}{s^2}\left(s-2\tanh\frac s2\right)\right].
\end{align}
The first expression is positive for every step. Two conditions remain. Since $w/s=\omega_p/\nu$, they read
\begin{align}
\frac{\omega_p^2}{\nu^2}&<\frac{e^s-1}{e^s-1-s},\label{A}\\
\frac{\omega_p^2}{\nu^2}&<\frac{2}{s-2\tanh(s/2)}.\label{B}
\end{align}
Both right-hand sides decrease as $s$ grows. The first equals $1/[1-s/(e^s-1)]$, and $(e^s-1)/s=\int_0^1e^{sy}dy$ increases with $s$. In the second, the denominator has the derivative $\tanh^2(s/2)>0$. At fixed $\omega_p$ and $\nu$ the stable steps therefore form a single interval that starts at zero, and its upper end $\Delta t_{\max}$ is set by whichever condition fails first.

\paragraph{Comment 8. Twice the dielectric relaxation time.}
Multiply \eqref{A} and \eqref{B} by $s$. The left-hand side becomes $\omega_p^2\Delta t/\nu=\Delta t/\tau_d$, and the conditions are
\begin{equation}
\frac{\Delta t}{\tau_d}<A(s)=\frac{s(e^s-1)}{e^s-1-s},\qquad
\frac{\Delta t}{\tau_d}<B(s)=\frac{2s}{s-2\tanh(s/2)} .
\end{equation}
Both bounds exceed 2 for every $s>0$. For $B$ this follows because the denominator is positive and smaller than $s$. For $A$, the inequality $A>2$ is equivalent to
\begin{equation}
f(s)=(s-2)e^s+s+2>0 .
\end{equation}
Here $f(0)=f'(0)=0$ and $f''(s)=s\,e^s>0$, so $f$ is positive for $s>0$. Hence
\begin{equation}
\Delta t\le2\tau_d=\frac{2\nu}{\omega_p^2}
\label{main}
\end{equation}
is sufficient for stability at any ratio of $\nu$ to $\omega_p$.

The bound is also sharp at both ends. As $s\to0$, $A\to2$, and the failure is a growing plasma oscillation. As $s\to\infty$, $B\to2$, and the failure is an eigenvalue that passes $-1$, so that the displacement changes sign at each step and grows. Between these ends the limit lies above $2\tau_d$.

\paragraph{Comment 9. What leapfrog changes.}
Leapfrog stores velocities at half steps and moves the electrons with the updated velocity. Without collisions,
\begin{equation}
v_{j+1/2}=v_{j-1/2}-\omega_p^2\Delta t\,X_j,\qquad X_{j+1}=X_j+v_{j+1/2}\Delta t .
\end{equation}
For the pair $(X_j,\,v_{j-1/2}\Delta t)$ the step matrix is
\begin{equation}
M_L=\begin{pmatrix}1-w^2&1\\-w^2&1\end{pmatrix},\qquad \det M_L=1,\qquad \operatorname{tr}M_L=2-w^2 .
\end{equation}
It differs from $M_0$ in one entry, where $-w^2$ replaces $-w^2/2$, and this removes the excess of the determinant. The eigenvalues are a complex pair on the unit circle when $|2-w^2|<2$, that is, for
\begin{equation}
\omega_p\Delta t<2 .
\end{equation}
The mode then neither grows nor decays, although Poisson's equation is still solved once per step.

Scattering can be added by multiplying the old velocity by $e^{-s}$ before the field acts. The second column of $M_L$ then becomes $(e^{-s},e^{-s})$, so that $D=e^{-s}<1$, $p(1)=w^2>0$ and $p(-1)=2(1+e^{-s})-w^2$. By \eqref{jury} this scheme is stable for
\begin{equation}
\omega_p^2\Delta t^2<2\left(1+e^{-\nu\Delta t}\right).
\label{leapnu}
\end{equation}
The left-hand side increases with $\Delta t$ and the right-hand side decreases, so there is again a single largest step.

\paragraph{Comment 10. Numbers for a GaN n$^+$ layer.}
Take a wurtzite GaN layer at 300 K with the field along the $c$ axis and an electron density of 0.005 nm$^{-3}$. The static dielectric constant along $c$ is 10.4 (compiled value, Ioffe Institute), and $\varepsilon$ is this number times $\varepsilon_0$. Three parameters are assumed: an effective mass of 0.2 free-electron masses, a collision rate $\Gamma=$ 50 ps$^{-1}$ that stands for strong polar scattering, and a retained velocity fraction $g=$ 0.6. The results below belong to this model layer.

Equation \eqref{nu} gives $\nu=$ 20.0 ps$^{-1}$, and the plasma frequency is $\omega_p=$ 87.5 ps$^{-1}$. The candidate limits on the time step are as follows.

\begin{center}
\begin{tabular}{lr}
Criterion & Step (fs)\\
\hline
$2\tau_d=2\nu/\omega_p^2$, frozen field & 5.23\\
Condition \eqref{A}, frozen field & 5.32\\
Condition \eqref{B}, frozen field & 56.1\\
$2\Gamma/\omega_p^2$, wrong rate inserted & 13.1\\
$2/\omega_p$, collisionless leapfrog & 22.9\\
Condition \eqref{leapnu}, leapfrog with scattering & 20.8
\end{tabular}
\end{center}

Condition \eqref{A} fails before \eqref{B}, so it sets $\Delta t_{\max}$ for the frozen field, and this value lies above $2\tau_d$ as Comment 8 requires.

With a step of 4 fs the determinant \eqref{D} is 0.981, and the plasma mode decays at 2.38 ps$^{-1}$. With a step of 10 fs the determinant is 1.15. The mode then grows at 7.16 ps$^{-1}$, which multiplies its amplitude by 1280 within 1 ps. The criterion with $\Gamma$ in place of $\nu$ would have admitted this unstable step. Leapfrog with scattering is stable at the same step, because 10 fs lies below its limit in the table.